**Coulomb parameters of hydrogenic 3d and 4f shells**

The program confirms $F^4/F^2=15/23$ and $C/B=175/44$ for 3d, and $F_4/F_2=41/297$ and $F_6/F_2=175/11583$ for 4f. Here $F^k$ are the radial Slater integrals, $F_k=F^k/D_k$ are the reduced parameters, and $B=F_2-5F_4$ and $C=35F_4$ are Racah parameters of the d shell. It asserts that the closed formula for $F^k$ agrees with direct quadrature of the defining double integral over hydrogenic functions. It also builds the full two-electron angular matrices, resolves them by total $L$, and asserts that their eigenvalues and exchange symmetry agree with the trace rule. The Racah forms of the five $d^2$ term energies are compared with energies from these matrices. The output lists the integrals, ratios and term energies for model charges $Z=6$ (3d) and $Z=12$ (4f). Quadrature for 3d at $Z=11$ returns the same ratio, while the 4d and 5f functions, with one radial node each, give different ones.

## Program and output

```python
"""
Coulomb parameters of two equivalent electrons in hydrogenic 3d and 4f shells.

Results under test:
  3d: F^4/F^2 = 15/23 and C/B = 175/44
  4f: F_4/F_2 = 41/297 and F_6/F_2 = 175/11583
F^k  : radial Slater integral with kernel r_<^k / r_>^(k+1), in hartree
F_k  : F^k / D_k, where 1/sqrt(D_k) is the largest common unit of the
       diagonal angular integrals c^k(m) = <l m|P_k(cos theta)|l m>
B, C : Racah parameters, B = F_2 - 5 F_4 and C = 35 F_4 for a d shell
Z    : effective nuclear charge; l, L : one- and two-electron orbital momenta
"""
from fractions import Fraction
from math import comb, factorial, gcd, lcm, sqrt

import numpy as np
import sympy as sp
from scipy.constants import physical_constants
from scipy.special import eval_legendre, lpmv
from sympy.physics.hydrogen import R_nl

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
LETTERS = "SPDFGHI"


def binomial_tail(l, k):
    m = 2 * l + 2
    return sum(comb(2 * m, j) for j in range(m + k + 1, 2 * m + 1))


def slater_closed(l, k):
    """F^k / Z for the nodeless shell n = l + 1, as an exact fraction."""
    m = 2 * l + 2
    factor = Fraction(factorial(m + k) * factorial(m - k - 1),
                      factorial(m) ** 2)
    return Fraction(4, l + 1) * factor * Fraction(binomial_tail(l, k), 4 ** m)


def slater_quadrature(n, l, k, charge):
    """F^k from its definition, with both radial regions integrated."""
    r = sp.symbols("r", positive=True)
    radial = sp.lambdify(r, R_nl(n, l, r, charge), "numpy")

    def density(s):
        return (s * radial(s)) ** 2

    nodes, weights = np.polynomial.legendre.leggauss(140)
    t, w = (nodes + 1) / 2, weights / 2
    r_max = 40.0 * n / charge
    outer = r_max * t
    r1 = outer[:, None]
    below = r1 * t
    above = r1 + (r_max - r1) * t
    v_below = np.sum(w * r1 * density(below) * below**k / r1**(k + 1), axis=1)
    v_above = np.sum(w * (r_max - r1) * density(above)
                     * r1**k / above**(k + 1), axis=1)
    norm = r_max * np.sum(w * density(outer))
    assert abs(norm - 1) < 1e-10
    return r_max * np.sum(w * density(outer) * (v_below + v_above))


def diagonal_angular(l, k):
    """Exact c^k(m) for m = -l ... l."""
    x = sp.symbols("x")
    values = {}
    for m in range(l + 1):
        weight = sp.expand((1 - x**2)**m * sp.diff(sp.legendre(l, x), x, m)**2)
        top = sp.integrate(sp.expand(weight * sp.legendre(k, x)), (x, -1, 1))
        q = sp.Rational(top / sp.integrate(weight, (x, -1, 1)))
        values[m] = values[-m] = Fraction(int(q.p), int(q.q))
    return values


def common_unit(values):
    denominator = lcm(*[v.denominator for v in values])
    return Fraction(gcd(*[int(v * denominator) for v in values]), denominator)


def term_coefficients(l, c):
    """Coefficient of F^k in each term energy from differences of traces."""
    def trace(total):
        return sum(c[m] * c[total - m] for m in c if total - m in c)
    return {L: trace(L) - trace(L + 1) for L in range(2 * l + 1)}


def theta_function(l, m, x):
    a = abs(m)
    norm = sqrt((2 * l + 1) / 2 * factorial(l - a) / factorial(l + a))
    return (-1 if m < 0 and a % 2 else 1) * norm * lpmv(a, l, x)


def pair_matrix(l, k):
    """Full matrix of P_k(cos omega_12) in the product basis |m1 m2>."""
    x, w = np.polynomial.legendre.leggauss(40)
    ms = range(-l, l + 1)
    d = 2 * l + 1
    c = np.zeros((d, d))
    for i, mi in enumerate(ms):
        for j, mj in enumerate(ms):
            if abs(mi - mj) <= k:
                c[i, j] = sqrt(2 / (2 * k + 1)) * np.sum(
                    w * theta_function(l, mi, x)
                    * theta_function(k, mi - mj, x) * theta_function(l, mj, x))
    matrix = np.einsum("ca,bd->abcd", c, c)
    index = np.arange(d)
    bra = index[:, None, None, None] + index[None, :, None, None]
    ket = index[None, None, :, None] + index[None, None, None, :]
    return (matrix * (bra == ket)).reshape(d * d, d * d)


def total_l_spaces(l):
    """Orthonormal eigenspaces of the total orbital angular momentum."""
    ms = np.arange(-l, l + 1)
    d = len(ms)
    raising = np.diag(np.sqrt(l * (l + 1) - ms[:-1] * (ms[:-1] + 1.0)), -1)
    one = np.eye(d)
    plus = np.kron(raising, one) + np.kron(one, raising)
    lz = np.kron(np.diag(ms), one) + np.kron(one, np.diag(ms))
    values, vectors = np.linalg.eigh(plus.T @ plus + lz @ lz + lz)
    return {L: vectors[:, np.abs(values - L * (L + 1)) < 1e-7]
            for L in range(2 * l + 1)}


# The nodeless function solves the hydrogenic radial equation.
r, z = sp.symbols("r z", positive=True)
for l in (2, 3):
    n = l + 1
    p = r**n * sp.exp(-z * r / n)
    residual = (-sp.diff(p, r, 2) / 2 + l * (l + 1) * p / (2 * r**2)
                - z * p / r + z**2 * p / (2 * n**2))
    assert sp.simplify(residual / p) == 0

# The azimuthal average of P_k(cos omega) factorizes.
phi = 2 * np.pi * np.arange(64) / 64
x1, x2 = 0.37, -0.61
cos_omega = x1 * x2 + sqrt((1 - x1**2) * (1 - x2**2)) * np.cos(phi)
for k in (2, 4, 6):
    average = np.mean(eval_legendre(k, cos_omega))
    assert abs(average - eval_legendre(k, x1) * eval_legendre(k, x2)) < 1e-12

charges = {2: 6, 3: 12}
upper, lower, denominators, terms, energies = {}, {}, {}, {}, {}
for l in (2, 3):
    charge = charges[l]
    spaces = total_l_spaces(l)
    d = 2 * l + 1
    numeric_energy = {L: 0.0 for L in spaces}
    print(f"--- {l + 1}{'spdf'[l]} shell, model charge Z = {charge} ---")
    for k in range(0, 2 * l + 1, 2):
        upper[l, k] = slater_closed(l, k)
        direct = slater_quadrature(l + 1, l, k, charge)
        assert abs(direct / (charge * float(upper[l, k])) - 1) < 1e-9
        c = diagonal_angular(l, k)
        unit = common_unit(list(c.values()))
        denominators[l, k] = 1 / unit**2
        lower[l, k] = upper[l, k] / denominators[l, k]
        coefficients = term_coefficients(l, c)
        scaled = {L: f * denominators[l, k] for L, f in coefficients.items()}
        assert all(f.denominator == 1 for f in scaled.values())
        assert gcd(*[int(f) for f in scaled.values()]) == 1
        terms[l, k] = scaled
        matrix = pair_matrix(l, k)
        for L, space in spaces.items():
            assert space.shape[1] == 2 * L + 1
            value = np.trace(space.T @ matrix @ space) / (2 * L + 1)
            assert np.max(np.abs(matrix @ space - value * space)) < 1e-10
            assert abs(value - float(coefficients[L])) < 1e-10
            numeric_energy[L] += direct * value
            swapped = space.reshape(d, d, -1).transpose(1, 0, 2)
            swapped = swapped.reshape(d * d, -1)
            assert np.max(np.abs(swapped - (-1)**L * space)) < 1e-10
        print(f"k={k}: S_k = {binomial_tail(l, k)}, F^k/Z = {upper[l, k]}"
              f" hartree, D_k = {denominators[l, k]}")
        print(f"     F^k = {charge * float(upper[l, k]):.6f} hartree,"
              f" F_k = {charge * float(lower[l, k]):.8f} hartree")
        if k:
            listed = ", ".join(str(c[m] / unit) for m in range(l + 1))
            print(f"     c^k(m), m=0..{l}: ({listed}) times {unit}")
    energies[l] = numeric_energy

# Racah form of the d^2 energies against the resolved angular matrices.
racah_a = lower[2, 0] - 49 * lower[2, 4]
racah_b = lower[2, 2] - 5 * lower[2, 4]
racah_c = 35 * lower[2, 4]
racah_form = {0: (14, 7), 1: (7, 0), 2: (-3, 2), 3: (-8, 0), 4: (4, 2)}
for L, (nb, nc) in racah_form.items():
    value = charges[2] * float(racah_a + nb * racah_b + nc * racah_c)
    assert abs(value - energies[2][L]) < 1e-9

ratio_d = upper[2, 4] / upper[2, 2]
ratio_cb = racah_c / racah_b
ratio_f4 = lower[3, 4] / lower[3, 2]
ratio_f6 = lower[3, 6] / lower[3, 2]
assert ratio_d == Fraction(15, 23)
assert ratio_cb == Fraction(175, 44)
assert ratio_f4 == Fraction(41, 297)
assert ratio_f6 == Fraction(175, 11583)

# Scaling with charge, and dependence on the radial shape.
other_charge = (slater_quadrature(3, 2, 4, 11)
                / slater_quadrature(3, 2, 2, 11))
assert abs(other_charge - float(ratio_d)) < 1e-9
ratio_4d = slater_quadrature(4, 2, 4, 6) / slater_quadrature(4, 2, 2, 6)
f5 = {k: slater_quadrature(5, 3, k, 12) / float(denominators[3, k])
      for k in (2, 4, 6)}
assert abs(ratio_4d - float(ratio_d)) > 1e-4
assert abs(f5[4] / f5[2] - float(ratio_f4)) > 1e-5

print("--- ratios (dimensionless) ---")
print(f"3d: F^4/F^2 = {ratio_d} = {float(ratio_d):.6f}")
print(f"3d: C/B = {ratio_cb} = {float(ratio_cb):.6f}")
for k in (4, 6):
    q = upper[3, k] / upper[3, 2]
    print(f"4f: F^{k}/F^2 = {q} = {float(q):.6f}")
print(f"4f: F_4/F_2 = {ratio_f4} = {float(ratio_f4):.6f}")
print(f"4f: F_6/F_2 = {ratio_f6} = {float(ratio_f6):.6f}")
print(f"3d at Z = 11, by quadrature: F^4/F^2 = {other_charge:.6f}")
print(f"4d (one node), by quadrature: F^4/F^2 = {ratio_4d:.6f}")
print(f"5f (one node), by quadrature: F_4/F_2 = {f5[4] / f5[2]:.6f},"
      f" F_6/F_2 = {f5[6] / f5[2]:.6f}")
print("--- Racah parameters of the 3d example ---")
for name, value in (("A", racah_a), ("B", racah_b), ("C", racah_c)):
    e = charges[2] * float(value)
    print(f"{name} = {e:.7f} hartree = {e * HARTREE_EV:.5f} eV")
for l in (2, 3):
    print(f"--- {'spdf'[l]}^2 terms: coefficients of F_2, F_4, ...;"
          " E - F^0 in hartree ---")
    f0 = charges[l] * float(upper[l, 0])
    for L in sorted(energies[l], key=energies[l].get):
        listed = ", ".join(str(terms[l, k][L]) for k in range(2, 2 * l + 1, 2))
        print(f"{3 if L % 2 else 1}{LETTERS[L]}: ({listed});"
              f" {energies[l][L] - f0:+.6f}")
print("success")
```

It prints:

```
--- 3d shell, model charge Z = 6 ---
k=0: S_k = 1586, F^k/Z = 793/9216 hartree, D_k = 1
     F^k = 0.516276 hartree, F_k = 0.51627604 hartree
k=2: S_k = 299, F^k/Z = 2093/46080 hartree, D_k = 49
     F^k = 0.272526 hartree, F_k = 0.00556176 hartree
     c^k(m), m=0..2: (2, 1, -2) times 1/7
k=4: S_k = 13, F^k/Z = 91/3072 hartree, D_k = 441
     F^k = 0.177734 hartree, F_k = 0.00040303 hartree
     c^k(m), m=0..2: (6, -4, 1) times 1/21
--- 4f shell, model charge Z = 12 ---
k=0: S_k = 26333, F^k/Z = 26333/524288 hartree, D_k = 1
     F^k = 0.602715 hartree, F_k = 0.60271454 hartree
k=2: S_k = 6885, F^k/Z = 103275/3670016 hartree, D_k = 225
     F^k = 0.337682 hartree, F_k = 0.00150081 hartree
     c^k(m), m=0..3: (4, 3, 0, -5) times 1/15
k=4: S_k = 697, F^k/Z = 69003/3670016 hartree, D_k = 1089
     F^k = 0.225622 hartree, F_k = 0.00020718 hartree
     c^k(m), m=0..3: (6, 1, -7, 3) times 1/33
k=6: S_k = 17, F^k/Z = 7293/524288 hartree, D_k = 184041/25
     F^k = 0.166924 hartree, F_k = 0.00002267 hartree
     c^k(m), m=0..3: (20, -15, 6, -1) times 5/429
--- ratios (dimensionless) ---
3d: F^4/F^2 = 15/23 = 0.652174
3d: C/B = 175/44 = 3.977273
4f: F^4/F^2 = 451/675 = 0.668148
4f: F^6/F^2 = 1001/2025 = 0.494321
4f: F_4/F_2 = 41/297 = 0.138047
4f: F_6/F_2 = 175/11583 = 0.015108
3d at Z = 11, by quadrature: F^4/F^2 = 0.652174
4d (one node), by quadrature: F^4/F^2 = 0.685110
5f (one node), by quadrature: F_4/F_2 = 0.142181, F_6/F_2 = 0.016104
--- Racah parameters of the 3d example ---
A = 0.4965278 hartree = 13.51121 eV
B = 0.0035466 hartree = 0.09651 eV
C = 0.0141059 hartree = 0.38384 eV
--- d^2 terms: coefficients of F_2, F_4, ...; E - F^0 in hartree ---
3F: (-8, -9); -0.048121
1D: (-3, 36); -0.002176
3P: (7, -84); +0.005078
1G: (4, 1); +0.022650
1S: (14, 126); +0.128646
--- f^2 terms: coefficients of F_2, F_4, ...; E - F^0 in hartree ---
3H: (-25, -51, -13); -0.048381
3F: (-10, -33, -286); -0.028330
1G: (-30, 97, 78); -0.023159
1D: (19, -99, 715); +0.024217
1I: (25, 9, 1); +0.039408
3P: (45, 33, -1287); +0.045191
1S: (60, 198, 1716); +0.169981
success
```
